From the displaced-oscillator correlation function to the Marcus rate of oxide traps

Q: You describe carrier capture by an oxide trap with a Gaussian rate. Phonons come in quanta, so where would a Gaussian come from? Start with what you assume.

A: A carrier passes from one silicon state to a trap in the oxide. State i is before capture, f after. Each has a harmonic vibrational potential of the same frequency ω, with shifted minima. I begin with one mode. The electronic coupling V does not depend on the nuclear positions (the Condon approximation), and I seek the coefficient of V² in the rate Γ, so V is taken to zero before any other limit. The vibrations start in equilibrium in i at thermal energy kT.

Let ΔE = E_i − E_f be the energy released, minimum to minimum. With p_m the thermal population of level m, the golden rule reads

Γ = (2πV²/ħ) Σ_mn p_m |⟨m|n'⟩|² δ(ΔE + ε_m − ε_n),

where the prime marks states of the shifted oscillator. The zero-point energies are equal and cancel. Insert δ(E) = (1/2πħ)∫dt e^{iEt/ħ}:

Γ = (V²/ħ²) ∫dt e^{iΔEt/ħ} C(t),
C(t) = ⟨e^{ih_i t/ħ} e^{−ih_f t/ħ}⟩.

Here h_i and h_f are the vibrational Hamiltonians measured from their own minima, and the average is thermal in i.

Q: C(t) contains two Hamiltonians that do not commute. How do you evaluate it at finite temperature?

A: By writing one as a displaced copy of the other. If d is the mass-weighted shift of the minimum, define

S = ωd²/2ħ, λ = Sħω = ω²d²/2.

S is the Huang–Rhys factor. λ is the relaxation energy: the energy of the final potential at the initial minimum, above its own minimum. With D(γ) = exp(γa† − γ*a), which obeys D(γ)aD†(γ) = a − γ,

h_f = ħω[(a† − √S)(a − √S) + ½] = D(√S) h_i D†(√S).

The exponential of h_f is displaced in the same way. Since a† evolves under h_i as a†e^{iωt},

C(t) = ⟨D(√S e^{iωt}) D(−√S)⟩.

For two displacements the commutator of the exponents is a number, αβ* − α*β, so

D(α)D(β) = D(α+β) exp[(αβ* − α*β)/2].

With α = √S e^{iωt} and β = −√S, the phase exponent is −S(e^{iωt} − e^{−iωt})/2 = −iS sin ωt, and |α+β|² = 2S(1 − cos ωt).

Q: You still need the thermal average of a displacement operator.

A: Put it in normal order, D(γ) = e^{−|γ|²/2} e^{γa†} e^{−γ*a}. Only equal powers of a† and a survive in the average:

⟨e^{γa†}e^{−γ*a}⟩ = Σ_k (−|γ|²)^k ⟨a†^k a^k⟩/(k!)².

With z = e^{−ħω/kT}, the populations are (1−z)z^m, and

⟨a†^k a^k⟩ = (1−z) Σ_m z^m m!/(m−k)!
= (1−z) z^k (d/dz)^k (1−z)^{−1}
= k! [z/(1−z)]^k = k! n^k,

where n = z/(1−z) is the mean phonon number. The series sums to e^{−|γ|²n}, so ⟨D(γ)⟩ = exp[−|γ|²(n+½)]. Therefore

C(t) = exp{−S[(2n+1)(1 − cos ωt) + i sin ωt]}.

With x = ħω/2kT, 2n+1 = coth x. A test against a sum over numerically diagonalized oscillators agrees to about 10⁻¹⁴.

Q: This function is periodic. At t = 2π/ω it returns to one, however hot the oxide is. Your time integral cannot converge to a smooth Gaussian.

A: Correct. For one undamped mode, heating does not remove the revivals. A periodic C has a Fourier series Σ_p W_p e^{−ipωt}, and the rate is a comb:

Γ = (2πV²/ħ) Σ_p W_p δ(ΔE − pħω),
W_p = (1/2π) ∫_{−π}^{π} dθ e^{ipθ} C(θ/ω).

What can become Gaussian is the envelope, W_p divided by the line spacing ħω. For one mode I define the smoothed rate as (2πV²/ħ)W_p/ħω at ΔE = pħω. A continuous band of modes, bounded away from zero frequency and with a coupling strength that goes smoothly to zero at both ends, gives a smooth rate without this definition, apart from a sharp line at ΔE = 0, but the same calculation is needed there.

Q: Then expand C at short times and integrate. Why do more?

A: The expansion gives C ≈ exp(−iλt/ħ − λkT t²/ħ²) at high temperature. But far from the peak the integral is a small remainder of oscillating contributions, so a small error in C does not by itself guarantee a small relative error in the rate. When |ΔE| is small compared with λ, shifting the contour removes most of that cancellation. For every line of the comb, ΔE = pħω with p a whole number, it leads to an exact closed form. Replace θ by θ − ix. The integrand is analytic, and its vertical edges at θ = ±π cancel because it has period 2π. The shift turns e^{ipθ} into e^{px}e^{ipθ}. In the exponent of C we need

cos(θ−ix) = cos θ cosh x + i sin θ sinh x,
sin(θ−ix) = sin θ cosh x − i cos θ sinh x.

Hence

coth x cos(θ−ix) − i sin(θ−ix)
= cos θ (cosh²x − sinh²x)/sinh x
= cos θ/sinh x,

because the two terms in i sin θ cosh x cancel. With G = S/sinh x,

W_p = e^{px − S coth x} (1/2π) ∫_{−π}^{π} dθ e^{ipθ + G cos θ}
= e^{px − S coth x} I_p(G),

where I_p is the modified Bessel function. The Bessel form passes a test against thermal sums of squared overlaps for each quantum in the example below.

Q: Does that form say anything before you approximate it?

A: Two things. First, the integral is even in p, so W_{−p} = e^{−2px}W_p. Since 2px = ΔE/kT, the reverse transition, started from equilibrium in f, is slower by e^{−ΔE/kT}. Detailed balance between capture into this trap and emission back to the same silicon state is built in.

Second, take kT → 0 at fixed ω with p ≥ 0. Then x → ∞, coth x → 1 and G ≈ 2Se^{−x} → 0, so I_p(G) ≈ (G/2)^p/p! and

W_p → e^{−S} S^p/p!.

The rate freezes at a temperature-independent value: the vibration starts in its ground state and p quanta are emitted. No thermal activation remains.

Q: Now the opposite limit. What does the envelope become when kT greatly exceeds ħω?

A: Hold λ > 0, ΔE and kT fixed and let ħω → 0 through values for which ΔE/ħω is an integer. Then S = λ/ħω grows. First separate the value of the exponent at θ = 0:

coth x − 1/sinh x = (cosh x − 1)/sinh x = tanh(x/2).

Set θ = ħωu, where u is an inverse energy. Since pθ = ΔEu and px = ΔE/2kT,

W_p/ħω = e^{ΔE/2kT − S tanh(x/2)} J,
J = (1/2π) ∫du e^{iΔEu − G(1 − cos ħωu)}, |u| ≤ π/ħω.

Now take the pieces in turn:

S tanh(x/2) → Sx/2 = λ/4kT,
G(ħω)² = λħω/sinh x → 2λkT,
G(1 − cos ħωu) → λkT u².

Q: The last limit is at fixed u, but your integral extends to π/ħω. May you exchange the two?

A: Yes. For |θ| ≤ π, |sin(θ/2)| ≥ |θ|/π, so 1 − cos θ = 2sin²(θ/2) ≥ 2θ²/π². Once the quantum is small enough that x/sinh x ≥ ½, we have G(ħω)² ≥ λkT. The integrand is then bounded in magnitude by exp(−2λkTu²/π²), which is integrable and independent of ħω. Dominated convergence allows the limit inside, and

J → (1/2π) ∫_{−∞}^{∞} du e^{iΔEu − λkTu²}
= (4πλkT)^{−1/2} exp(−ΔE²/4λkT).

The three exponents combine into a square:

ΔE/2kT − λ/4kT − ΔE²/4λkT = −(λ − ΔE)²/4λkT.

The smoothed rate therefore tends to the Marcus rate

Γ_M = (2πV²/ħ) (4πλkT)^{−1/2} exp[−(λ − ΔE)²/4λkT].

Q: The algebra gives a square. What does it mean for the trap?

A: Measure the coordinate y in units of the displacement. The two potentials are

U_i = λy², U_f = λ(y−1)² − ΔE.

They cross where 2λy = λ − ΔE, at the energy λy² = (λ−ΔE)²/4λ above the initial minimum. That is the activation energy in Γ_M.

The prefactor has a classical meaning too. The vertical difference U_i − U_f = 2λy + ΔE − λ is linear in y. The Boltzmann weight exp(−λy²/kT) gives y the variance kT/2λ, so the difference has mean ΔE − λ and variance 4λ²·kT/2λ = 2λkT. Its probability density at zero is the Gaussian in Γ_M. The classical rate is (2πV²/ħ) times the thermal probability density, per unit energy, of a zero vertical difference, where the two levels coincide.

The rate rises with ΔE up to ΔE = λ, where the crossing lies at the initial minimum, and falls beyond it, in the inverted regime.

Q: A real oxide has many modes. Do the revivals disappear, or did you hide them in the envelope?

A: For independent modes C is a product. Let λ_j = S_jħω_j, with sum λ, and x_j = ħω_j/2kT. The shift t = s − iħ/2kT moves each phase ω_jt by −ix_j, so the previous identity applies to each mode:

Γ = (V²/ħ²) e^{ΔE/2kT} ∫ds e^{iΔEs/ħ} e^{−A+g(s)},
A = Σ_j S_j coth x_j,
g(s) = Σ_j S_j cos(ω_js)/sinh x_j.

Take a continuous band, bounded away from zero frequency, with a distribution of λ_j that is smooth and goes smoothly to zero at both ends. At long times the cosines dephase and g → 0. The constant e^{−A} that remains is a zero-phonon delta function at ΔE = 0. I subtract it and consider the smooth part. The subtracted integrand vanishes at large |s| throughout the strip, so the contour shift is allowed.

Now scale all frequencies down together by a factor ε, keeping every λ_j fixed. Near s = 0 the exponent has the same expansion as before, with λ the sum over modes. At later scaled times εs, the cosines of a continuous band cannot all equal +1 or all equal −1, so |g| stays below A by an amount of order 1/ε². The revivals are thus suppressed like e^{−c/ε²} with some c > 0. The smooth band decays fast enough for the remaining tail to be integrable. The limit is again Γ_M, now for a continuous function of ΔE.

Q: "Small quantum" is still vague. How large is the error at finite ħω?

A: Keep the terms of order (ħω)². Define the mean-square quantum q² = Σ_jλ_j(ħω_j)²/λ and the ratio r = ΔE/λ. There are three sources.

From tanh(x/2) = x/2 − x³/24 + …, the prefactor exponent gains

Σ_j S_jx_j³/24 = λq²/192(kT)³.

From 1/sinh x = (1/x)(1 − x²/6 + …), the quadratic coefficient becomes

Σ_j S_j(ħω_j)²/sinh x_j = 2λkT[1 − q²/24(kT)²].

From the quartic term of the cosine, the exponent gains λkTq²u⁴/12.

The relative change of the Gaussian integral is therefore

(λq²/24kT)⟨u²⟩ + (λkTq²/12)⟨u⁴⟩.

The averages use the weight e^{iΔEu − λkTu²}. Completing the square shows that its mean is u₀ = ir/2kT and its variance is v = 1/2λkT. Thus

⟨u²⟩ = u₀² + v = −r²/4(kT)² + 1/2λkT,
⟨u⁴⟩ = u₀⁴ + 6u₀²v + 3v²
= r⁴/16(kT)⁴ − 3r²/4λ(kT)³ + 3/4λ²(kT)².

The first average contributes

−2λq²r²/192(kT)³ + q²/48(kT)²,

and the second

λq²r⁴/192(kT)³ − q²r²/16(kT)² + q²/16λkT.

Adding the prefactor term, the pieces 1 − 2r² + r⁴ form a square:

ln(Γ/Γ_M) = q² [ λ(1−r²)²/192(kT)³ + (1−3r²)/48(kT)² + 1/16λkT ] + …

The omitted terms are of fourth order in the quanta. For one mode, tests at r = 0.2, 1 and 1.4 show the remainder falling by 15.7 to 16.0 when the quantum is halved, as a fourth-order remainder should.

Q: So kT ≫ ħω is not the whole condition?

A: It is not. For the first correction to be small without cancellation between its terms, each of the three terms must be small. The first then requires

λq²(1−r²)² ≪ 192(kT)³,

which, at any fixed r other than ±1, becomes more demanding as λ/kT grows. The last requires λkT to be large compared with q²/16; a Gaussian spread much wider than one quantum, 2λkT ≫ q², ensures this. For one mode 2λkT/(ħω)² = 2SkT/ħω, so this second condition can fail at small S even when kT ≫ ħω.

Take ħω = 1 meV and λ = 0.001 meV at kT = 25.85 meV. The thermal energy is almost 26 quanta, but 2λkT/(ħω)² = 0.052. At ΔE = 0 the zero-phonon line has weight 0.950, while the Gaussian formula assigns it 1.75. A probability above one is impossible: nearly all the strength sits in one line, and there is no broad envelope to approximate.

Q: Put numbers into the case you do recommend.

A: I choose round model parameters: λ = 1000 meV, ΔE = 200 meV, V = 0.01 meV and T = 300 K, so kT = 25.852 meV. They do not identify a particular defect. The crossing lies at

y = (1000 − 200)/(2 × 1000) = 0.4,

and its energy is 1000 × 0.4² = 160 meV. The exponential factor is

exp(−160/25.852) = exp(−6.189) = 2.052 × 10⁻³.

The prefactor (2πV²/ħ)(4πλkT)^{−1/2} is 1.675 × 10⁶ 1/s. Hence

Γ_M = 1.675 × 10⁶ × 2.052 × 10⁻³ ≈ 3.44 × 10³ 1/s,

or a mean waiting time of 0.291 ms.

Raising ΔE to 1000 meV removes the barrier and gives 1.67 × 10⁶ 1/s. At 1400 meV the rate is down to 3.56 × 10⁵ 1/s, in the inverted regime.

Q: How far is that from the full harmonic result, if the phonons are not soft?

A: Keep λ fixed and change the quantum of the single mode. The ratio below is the smoothed golden-rule rate divided by Γ_M, followed by the estimate from the first correction.

5 meV: 1.0077; estimate 1.0077
10 meV: 1.031; estimate 1.031
20 meV: 1.129; estimate 1.131
50 meV: 2.01; estimate 2.16

For 10 meV the three terms of the correction are 0.0278, 0.0027 and 0.0002. Before rounding, their sum is 0.0308, and e^{0.0308} = 1.031. The first term dominates, because λ/kT is about 39.

At 20 meV, kT is just 1.3 quanta, yet the Marcus rate is low by only about 11% of the full rate. At 50 meV it is half the full rate, and the first correction has itself become inaccurate. At 50 meV the initial levels m = 0, 1 and 2 lie 25, 75 and 125 meV above the minimum, below the classical crossing at 160 meV. Their overlaps with the final levels n = m + 4 are not zero: the terms p_m|⟨m|n'⟩|² are 0.12, 0.76 and 1.48, in units of 10⁻⁴, out of a total W_p of 3.62. These levels thus supply about 65% of the full rate, although a classical oscillator with such an energy would never reach the crossing.

The sign of the error depends on ΔE. For a 10 meV quantum at ΔE = λ, the first term vanishes and ln(Γ/Γ_M) = −0.0060: the Marcus rate is slightly too high.

Q: Those are still envelopes of combs. Does a band reproduce the value without your dividing by a line spacing?

A: Yes. Spread the same λ over modes from 5 to 15 meV, with a smooth profile that vanishes at both ends. The root-mean-square quantum is 10.16 meV. Direct integration over real time, without added broadening, gives 3.55 × 10³ 1/s. The logarithm of its ratio to Γ_M is 0.0316, against 0.0318 from the first correction.

The revivals have gone as well. Between 0.1 and 12 ħ/meV, the end of the integration, ln|C| does not rise above −240, a value set by the tail of the first decay at 0.1. The highest later maximum, near 0.65 ħ/meV, reaches only about −319. For a single mode |C| returns to one after each period.

Q: Suppose I measure capture at several temperatures and gate voltages. What would this model let me read off?

A: In the Marcus regime, with λ, ΔE and V independent of temperature, put β = 1/kT. Then

ln Γ_M = constant + ½ ln β − β(λ−ΔE)²/4λ,
−d ln Γ_M/dβ = (λ−ΔE)²/4λ − kT/2.

The apparent activation energy in the example is 160 − 12.9 ≈ 147 meV, slightly below the crossing energy because of the prefactor. This holds only for soft modes. The main vibrational bands of SiO₂ lie above 50 meV, well over kT at 300 K. With the same λ and ΔE and a single mode of 50 meV, the apparent activation energy of the full rate at 300 K is about 98 meV, and at 100 meV it is about 26 meV. A measured slope gives the crossing energy only if the modes that carry λ meet the conditions above.

The oxide field shifts the trap level relative to the silicon state and so changes ΔE. If it leaves λ and V unchanged,

d ln Γ_M/dΔE = (λ−ΔE)/2λkT = (1−r)/2kT.

Here this is 0.8/51.7 = 0.0155 per meV. The slope falls as ΔE approaches λ and changes sign there.

These statements concern one silicon state. A total capture rate sums over occupied band states, each with its own ΔE and V, and that sum need not be Gaussian. Unequal frequencies, anharmonic motion, a position-dependent V, or a coupling too strong for second order also lie outside the derivation.

In the numerical output, "lam" is λ and "gap" is ΔE, except that "classical gap standard deviation" is the thermal spread √(2λkT) of the vertical energy difference.

Computed results

```
temperature 300 K, kT 25.8520 meV
lam 1000 meV, gap 200 meV, V 0.01 meV
largest error of closed correlation function 7.0e-15
single-mode |C| after one period 1.000000
crossing at fraction of displacement 0.4000
crossing energy 160.000 meV
classical gap standard deviation 227.39 meV
Marcus exponent -6.1891
Marcus exponential factor 2.0517e-03
Marcus prefactor 1.6748e+06 1/s
Marcus rate 3.4362e+03 1/s
Marcus mean waiting time 0.2910 ms
single mode: comb weight / spacing compared with Marcus
quantum 5 meV: S 200, kT/quantum 5.170, rate 3.4627e+03 1/s
  rate/Marcus 1.00771, first-correction value 1.00772
quantum 10 meV: S 100, kT/quantum 2.585, rate 3.5431e+03 1/s
  rate/Marcus 1.03112, first-correction value 1.03124
quantum 20 meV: S 50, kT/quantum 1.293, rate 3.8786e+03 1/s
  rate/Marcus 1.12875, first-correction value 1.13096
quantum 50 meV: S 20, kT/quantum 0.517, rate 6.9037e+03 1/s
  rate/Marcus 2.00909, first-correction value 2.15797
gap 200 meV, quantum 10 meV: ln(rate/Marcus) 0.030643, remainder falls by 15.96 on halving
  Marcus rate 3.4362e+03 1/s
gap 1000 meV, quantum 10 meV: ln(rate/Marcus) -0.005956, remainder falls by 15.99 on halving
  Marcus rate 1.6748e+06 1/s
gap 1400 meV, quantum 10 meV: ln(rate/Marcus) 0.012506, remainder falls by 15.72 on halving
  Marcus rate 3.5644e+05 1/s
band 5 to 15 meV: total S 103.56, rms quantum 10.162 meV
band: largest ln|C| after 0.1 hbar/meV -242.3
band: time-integral rate 3.5466e+03 1/s
band: ln(rate/Marcus) 0.03163, first correction 0.03177
weak displacement: quantum 1 meV, lam 0.001 meV, kT/quantum 25.85
  2 lam kT/quantum^2 0.0517
  zero-phonon weight 0.9502, Gaussian value 1.7545
```
